# Clearing Time and Thickness Limit in a Decaying Peroxide Bath: a program that tests the result

```python
"""
Result under test: a film of thickness d, etched at r(t) = r0*exp(-t/tau),
clears at t_c = -tau*log(1 - d/(r0*tau)) if d < r0*tau, and never otherwise.
The least upper bound of the removable thickness is H = r0*tau.

Symbols: u = peroxide concentration / initial concentration,
k = first-order peroxide decomposition constant (1/min),
n = order of the etch rate in peroxide, tau = 1/(n*k) (min),
r0 = initial etch rate (nm/min), h = removed thickness (nm).
The independent road integrates du/dt and dh/dt numerically and detects
the moment at which h reaches d. Process values are rough typical ones
for titanium nitride in a warm ammonia-peroxide bath.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def simulate(film, rate, loss, u_start=1.0, t_end=2000.0):
    """Return clearing time (inf if none), final u and final h."""
    def equations(t, state):
        u = max(state[0], 0.0)
        return [-loss(t, u), rate(t, u)]

    def cleared(t, state):
        return state[1] - film

    cleared.terminal = True
    cleared.direction = 1
    run = solve_ivp(equations, (0.0, t_end), [u_start, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    max_step=5.0, events=cleared)
    assert run.success
    time = run.t_events[0][0] if len(run.t_events[0]) else np.inf
    return time, run.y[0, -1], run.y[1, -1]


def clearing_time(film, initial_rate, decay_time):
    """Closed form under test."""
    fraction = film / (initial_rate * decay_time)
    if fraction >= 1.0:
        return np.inf
    return -decay_time * np.log1p(-fraction)


def close(a, b, tolerance=1e-7):
    return abs(a - b) <= tolerance * max(abs(a), abs(b))


# Inputs of the worked example
temperature = 333.0      # K
r0 = 2.0                 # nm/min
half_life = 30.0         # min
film = 50.0              # nm
thick_film = 100.0       # nm
k = np.log(2.0) / half_life
tau = 1.0 / k
limit = r0 * tau


def rate(t, u):
    return r0 * u


def loss(t, u):
    return k * u


# Main result against the differential equations
t_clear = clearing_time(film, r0, tau)
t_numeric, u_clear, _ = simulate(film, rate, loss)
assert close(t_clear, t_numeric)
assert close(u_clear, 1.0 - film / limit)
_, u_half, _ = simulate(1e9, rate, loss, t_end=half_life)
assert close(u_half, 0.5)

# Limit by quadrature and by long integration
area_under_rate = quad(lambda t: r0 * 2.0 ** (-t / half_life), 0, np.inf)[0]
assert close(area_under_rate, limit)
t_thick, _, h_thick = simulate(thick_film, rate, loss)
assert np.isinf(t_thick) and close(h_thick, limit)
near_film = 0.99 * limit
t_near = clearing_time(near_film, r0, tau)
assert close(t_near, simulate(near_film, rate, loss)[0])

# Removed thickness at chosen times, and the line rate = r0 - h/tau
times = [30.0, 60.0, 120.0]
removed = []
for t in times:
    _, u_now, h_now = simulate(1e9, rate, loss, t_end=t)
    assert close(h_now, limit * (1.0 - np.exp(-t / tau)))
    assert close(r0 * u_now, r0 - h_now / tau)
    removed.append(h_now)

# Thin-film series: the remainder must be positive and below its bound
thin_film = 5.0
x = thin_film / limit
t_thin = simulate(thin_film, rate, loss)[0]
series = 1.0 + x / 2.0 + x**2 / 3.0
remainder = t_thin / (thin_film / r0) - series
assert 0.0 < remainder < x**3 / (4.0 * (1.0 - x))

# Sensitivity of the clearing time to thickness
step = 0.01
slope = 1.0 / (r0 * (1.0 - film / limit))
slope_numeric = (simulate(film + step, rate, loss)[0]
                 - simulate(film - step, rate, loss)[0]) / (2.0 * step)
assert close(slope, slope_numeric, 1e-5)  # finite-difference error

# Bath aged before immersion
wait = 10.0
limit_aged = limit * np.exp(-wait / tau)
t_aged = clearing_time(film, r0 * np.exp(-wait / tau), tau)


def aged_run(age):
    u_age = simulate(1e9, lambda t, u: 0.0, loss, t_end=age)[1]
    return simulate(film, rate, loss, u_start=u_age)


assert close(t_aged, aged_run(wait)[0])
latest = tau * np.log(limit / film)
assert np.isfinite(aged_run(latest - 0.5)[0])
assert np.isinf(aged_run(latest + 0.5)[0])

# Other orders of the etch rate in peroxide
order_results = []
for n in (0.5, 1.5, 2.0):
    def order_rate(t, u, n=n):
        return r0 * u**n
    t_order = clearing_time(film, r0, tau / n)
    t_check = simulate(film, order_rate, loss)[0]
    assert (np.isinf(t_order) and np.isinf(t_check)) or close(t_order, t_check)
    h_end = simulate(1e9, order_rate, loss, t_end=20.0 * tau / n)[2]
    assert close(h_end, limit / n, 1e-6)
    order_results.append((n, limit / n, t_order))

# Second-order decomposition with the same first half-life: no upper bound
k2 = 1.0 / half_life
second = []
for d in (film, thick_film):
    t_second = simulate(d, rate, lambda t, u: k2 * u**2)[0]
    assert close(r0 / k2 * np.log1p(k2 * t_second), d)
    second.append(t_second)

# Temperature error, with rough activation energies
boltzmann = constants.k / constants.e  # eV/K
energy_etch, energy_loss = 0.6, 0.8    # eV
temperature_results = []
for shift in (-5.0, 5.0):
    inverse_change = 1.0 / temperature - 1.0 / (temperature + shift)
    r_new = r0 * np.exp(energy_etch * inverse_change / boltzmann)
    k_new = k * np.exp(energy_loss * inverse_change / boltzmann)
    h_new = simulate(1e9, lambda t, u: r_new * u,
                     lambda t, u: k_new * u)[2]
    factor = np.exp((energy_etch - energy_loss) * inverse_change / boltzmann)
    assert close(h_new, limit * factor)
    t_new = simulate(film, lambda t, u: r_new * u,
                     lambda t, u: k_new * u)[0]
    assert close(t_new, clearing_time(film, r_new, 1.0 / k_new))
    temperature_results.append((shift, h_new, t_new))

# Ammonia loss acting on the etch rate
ammonia_half_life, ammonia_order = 120.0, 0.5
tau_ammonia = 1.0 / (k + ammonia_order * np.log(2.0) / ammonia_half_life)
t_ammonia = simulate(
    film,
    lambda t, u: r0 * u * (2.0 ** (-t / ammonia_half_life))**ammonia_order,
    loss)[0]
assert close(t_ammonia, clearing_time(film, r0, tau_ammonia))

# Background rate that needs no peroxide: no upper bound
background = 0.02  # nm/min
background_times = []
for d in (film, thick_film):
    t_back = simulate(
        d, lambda t, u: background + (r0 - background) * u, loss)[0]
    t_root = brentq(
        lambda t: background * t
        + (r0 - background) * tau * (1.0 - np.exp(-t / tau)) - d,
        0.0, 1e5)
    assert close(t_back, t_root)
    background_times.append(t_back)

# Peroxide consumed by a full batch, one coated side per wafer
wafers, diameter = 50, 0.300         # number, m
bath_volume, peroxide = 40.0, 1.4    # L, mol/L
density, molar_mass = 5400.0, 0.0619  # kg/m3, kg/mol
peroxide_per_unit = 3.0
site_density = density / molar_mass  # mol/m3
batch_area = wafers * np.pi * diameter**2 / 4.0
used_per_nm = (batch_area * constants.nano * site_density
               * peroxide_per_unit / (peroxide * bath_volume))
t_batch = simulate(film, rate,
                   lambda t, u: k * u + used_per_nm * rate(t, u))[0]
assert close(t_batch, clearing_time(film, r0, 1.0 / (k + used_per_nm * r0)))

# Peroxide demand of the surface over the greatest diffusive supply
diffusivity, stagnant_layer = 1e-9, 1e-4  # m2/s, m
demand = (r0 * constants.nano / constants.minute
          * site_density * peroxide_per_unit)
supply = diffusivity * peroxide * 1000.0 / stagnant_layer
transport_ratio = demand / supply
assert transport_ratio < 0.01


def show(time):
    return "never" if np.isinf(time) else f"{time:.1f} min"


print("INPUTS (rough typical values)")
print(f"Bath temperature: {temperature:.0f} K")
print(f"Initial etch rate: {r0:.1f} nm/min")
print(f"Peroxide half-life: {half_life:.0f} min")
print(f"Film thickness: {film:.0f} nm")
print("MAIN RESULTS")
print(f"Decomposition constant k: {k:.5f} 1/min")
print(f"Decay time tau: {tau:.2f} min")
print(f"Thickness limit H: {limit:.2f} nm = {limit * 10:.1f} angstrom")
print(f"Ratio d/H: {film / limit:.4f}")
print(f"Clearing time: {t_clear:.2f} min = {t_clear * 60:.0f} s")
print(f"Clearing time, numerical: {t_numeric:.2f} min")
print(f"Constant-rate estimate: {film / r0:.2f} min")
print(f"Peroxide fraction left at clearing: {u_clear:.4f}")
print(f"Etch rate at clearing: {r0 * u_clear:.3f} nm/min")
print(f"Slope of clearing time: {slope:.3f} min/nm")
for t, h in zip(times, removed):
    print(f"Removable in {t:.0f} min: {h:.2f} nm")
print(f"Film of 0.99 H: {near_film:.2f} nm, clears in {t_near:.1f} min")
print(f"{thick_film:.0f} nm film: {show(t_thick)} clears, "
      f"{thick_film - limit:.2f} nm left")
print(f"{thin_film:.0f} nm film: {t_thin:.4f} min, "
      f"series {thin_film / r0 * series:.4f} min")
print("AGED BATH")
print(f"Wait {wait:.0f} min: limit {limit_aged:.2f} nm, "
      f"clearing {t_aged:.1f} min after immersion")
print(f"Latest useful immersion: before {latest:.2f} min")
print("NEGLECTED EFFECTS")
for n, h, t in order_results:
    print(f"Order n = {n:.1f}: limit {h:.1f} nm, clearing {show(t)}")
print(f"Second-order loss, {film:.0f} nm: {second[0]:.1f} min")
print(f"Second-order loss, {thick_film:.0f} nm: {second[1]:.1f} min")
print(f"Activation energies: etch {energy_etch:.1f} eV, "
      f"decomposition {energy_loss:.1f} eV")
for shift, h, t in temperature_results:
    print(f"Shift {shift:+.0f} K: limit {h:.1f} nm, clearing {show(t)}")
print(f"Ammonia half-life {ammonia_half_life:.0f} min, "
      f"rate order {ammonia_order:.1f}")
print(f"Ammonia loss: limit {r0 * tau_ammonia:.1f} nm, "
      f"clearing {t_ammonia:.1f} min")
print(f"Background rate: {background:.2f} nm/min")
print(f"With background, {film:.0f} nm: {background_times[0]:.1f} min")
print(f"With background, {thick_film:.0f} nm: {background_times[1]:.0f} min")
print(f"Batch: {wafers} wafers of {diameter * 1000:.0f} mm, "
      f"bath {bath_volume:.0f} L")
print(f"Initial peroxide: {peroxide:.1f} mol/L")
print(f"TiN density: {density:.0f} kg/m3")
print(f"Peroxide per TiN unit: {peroxide_per_unit:.0f}")
print(f"Peroxide fraction used by batch: {used_per_nm * film:.2e}")
print(f"Delay from this consumption: {t_batch - t_clear:.3f} min")
print(f"Peroxide diffusivity: {diffusivity:.0e} m2/s")
print(f"Stagnant layer: {stagnant_layer * 1e6:.0f} micrometre")
print(f"Surface demand / diffusive supply: {transport_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values)
Bath temperature: 333 K
Initial etch rate: 2.0 nm/min
Peroxide half-life: 30 min
Film thickness: 50 nm
MAIN RESULTS
Decomposition constant k: 0.02310 1/min
Decay time tau: 43.28 min
Thickness limit H: 86.56 nm = 865.6 angstrom
Ratio d/H: 0.5776
Clearing time: 37.30 min = 2238 s
Clearing time, numerical: 37.30 min
Constant-rate estimate: 25.00 min
Peroxide fraction left at clearing: 0.4224
Etch rate at clearing: 0.845 nm/min
Slope of clearing time: 1.184 min/nm
Removable in 30 min: 43.28 nm
Removable in 60 min: 64.92 nm
Removable in 120 min: 81.15 nm
Film of 0.99 H: 85.70 nm, clears in 199.3 min
100 nm film: never clears, 13.44 nm left
5 nm film: 2.5751 min, series 2.5750 min
AGED BATH
Wait 10 min: limit 68.70 nm, clearing 56.3 min after immersion
Latest useful immersion: before 23.75 min
NEGLECTED EFFECTS
Order n = 0.5: limit 173.1 nm, clearing 29.5 min
Order n = 1.5: limit 57.7 nm, clearing 58.1 min
Order n = 2.0: limit 43.3 nm, clearing never
Second-order loss, 50 nm: 39.0 min
Second-order loss, 100 nm: 128.8 min
Activation energies: etch 0.6 eV, decomposition 0.8 eV
Shift -5 K: limit 96.3 nm, clearing 48.5 min
Shift +5 K: limit 78.1 nm, clearing 29.3 min
Ammonia half-life 120 min, rate order 0.5
Ammonia loss: limit 76.9 nm, clearing 40.4 min
Background rate: 0.02 nm/min
With background, 50 nm: 37.0 min
With background, 100 nm: 715 min
Batch: 50 wafers of 300 mm, bath 40 L
Initial peroxide: 1.4 mol/L
TiN density: 5400 kg/m3
Peroxide per TiN unit: 3
Peroxide fraction used by batch: 8.26e-04
Delay from this consumption: 0.031 min
Peroxide diffusivity: 1e-09 m2/s
Stagnant layer: 100 micrometre
Surface demand / diffusive supply: 6.2e-04
ALL CHECKS PASSED
```
